# Twofold band degeneracy on the screw-axis zone face of Pca21 hafnia: verification in Python

```python
"""
Result under test: in a nonmagnetic Pca21 crystal with spin-orbit coupling, all
bands on the face kz = pi/c are at least doubly degenerate.  Cause: Theta = T S,
T = time reversal, S = twofold screw (x,y,z) -> (-x,-y,z+c/2), keeps k on that
face and has Theta^2 = exp(-i kz c) = -1 there.

Model: H = p^2/2m + V + lam * sigma.(grad V_Hf x p/hbar) + exchange.sigma,
in plane waves K = k + G, with Gaussian wells on hafnia-like atomic sites.
Energies in eV, lengths in angstrom.  k is given in fractions of 2pi/(a,b,c).
The plane-wave set is |K| below a cutoff, which Theta maps onto itself.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e20     # eV angstrom^2
CELL = np.array([5.2, 5.0, 5.1])
VOLUME = CELL.prod()
RECIP = 2 * np.pi / CELL
DEPTH = {"Hf": 15.0, "O": 30.0}      # well depth, eV
WIDTH = {"Hf": 0.6, "O": 0.5}        # Gaussian standard deviation, angstrom
LAM = 0.1                            # effective spin-orbit strength, angstrom^2
CUTOFF = 60.0                        # eV
NLOW = 24                            # number of low bands inspected

SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
# order: identity, screw, a-glide, c-glide
SIGNS = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, 1], [-1, 1, 1]])
SHIFTS = np.array([[0, 0, 0], [0, 0, .5], [.5, 0, 0], [.5, 0, .5]])
SEEDS = np.array([[.03, .27, .25], [.37, .07, .10], [.27, .54, .50]])
ATOMS = np.array([SIGNS * seed + SHIFTS for seed in SEEDS]) * CELL


def plane_waves(kfrac, cutoff=CUTOFF):
    n = np.arange(-8, 9)
    grid = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    energy = KIN * (((grid + np.array(kfrac)) * RECIP)**2).sum(1)
    return grid[energy < cutoff + 1e-9] * RECIP


def hamiltonian(k, G, atoms=ATOMS, lam=LAM, exchange=(0, 0, 0)):
    K = k + G
    g2 = ((G[:, None] - G[None])**2).sum(-1)

    def well(name, sites):
        phase = np.exp(-1j * G @ sites.T)
        s = WIDTH[name]
        size = -DEPTH[name] * (2 * np.pi)**1.5 * s**3 / VOLUME
        return size * np.exp(-g2 * s * s / 2) * (phase @ phase.conj().T)

    v_hf = well("Hf", atoms[0])
    v_ox = well("O", atoms[1:].reshape(-1, 3))
    scalar = np.diag(KIN * (K**2).sum(1)) + v_hf + v_ox
    H = np.kron(np.eye(2), scalar).astype(complex)
    cross = np.cross(K[:, None], K[None])
    for i in range(3):
        part = 1j * lam * v_hf * cross[:, :, i] + exchange[i] * np.eye(len(G))
        H += np.kron(SIGMA[i], part)
    return H


def levels(kfrac, cutoff=CUTOFF, **options):
    k = np.array(kfrac) * RECIP
    return np.linalg.eigvalsh(hamiltonian(k, plane_waves(kfrac, cutoff), **options))


def pair_splittings(energies):
    return energies[1::2] - energies[0::2]


def low_max(energies):
    return pair_splittings(energies[:NLOW]).max()


# --- structure: neighbours of the two kinds of oxygen
images = np.array(np.meshgrid(*[[-1, 0, 1]] * 3)).reshape(3, -1).T * CELL
hf_all = (ATOMS[0][:, None] + images[None]).reshape(-1, 3)
# seeds lie inside the cell, so one shell of images suffices for near neighbours
dist = [np.sort(np.linalg.norm(hf_all - ATOMS[s, 0], axis=1)) for s in (1, 2)]
coordination = [int((d < 2.5).sum()) for d in dist]
assert coordination == [3, 4]

# --- degeneracy over the whole face, all bands of the basis
rng = np.random.default_rng(7)
GENERIC = (0.15, 0.20, 0.5)
face_points = [(0, 0, .5), (.5, 0, .5), (0, .5, .5), (.5, .5, .5), GENERIC]
face_points += [(x, y, .5) for x, y in rng.uniform(-.5, .5, (8, 2))]
face_worst = max(pair_splittings(levels(p)).max() for p in face_points)
assert face_worst < 1e-9

# --- contrast points, where no doublet is required
contrast = {"kz=0 plane": (.15, .20, 0), "interior": (.15, .20, .3),
            "kx=pi/a face": (.5, .20, .3), "ky=pi/b face": (.15, .5, .3)}
contrast_split = {name: low_max(levels(p)) for name, p in contrast.items()}
assert min(contrast_split.values()) > 1e-4

# --- without spin-orbit coupling: quartets on the face
e_soc = levels(GENERIC)
e_free = levels(GENERIC, lam=0.0)
assert np.ptp(e_free.reshape(-1, 4), axis=1).max() < 1e-9
quartet_gaps = (e_soc[2::4] - e_soc[1::4])[:NLOW // 4]
assert quartet_gaps.max() > 1e-4

# --- Theta applied in real space to computed wavefunctions
SPIN_TURN = expm(-1j * np.pi * SIGMA[2] / 2)


def bloch(k, G, vector):
    coeff = vector.reshape(2, -1)
    return lambda r: np.exp(1j * r @ (k + G).T) @ coeff.T


def theta(f):
    def image(r):
        source = r * np.array([-1, -1, 1]) - np.array([0, 0, CELL[2] / 2])
        turned = f(source) @ SPIN_TURN.T
        return turned.conj() @ (-1j * SIGMA[1]).T
    return image


m = np.arange(12) / 12
mesh = np.array(np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T * CELL


def overlap(f, g):
    return (f(mesh).conj() * g(mesh)).sum() / len(mesh)


def state(kfrac, choose):
    k, G = np.array(kfrac) * RECIP, plane_waves(kfrac)
    H = hamiltonian(k, G)
    e, c = np.linalg.eigh(H)
    n = choose(e)
    return k, G, H, e[n], bloch(k, G, c[:, n])


k, G, H, energy, psi = state(GENERIC, lambda e: 0)
partner = theta(psi)
face_overlap = abs(overlap(psi, partner))
assert face_overlap < 1e-9
waves = np.exp(-1j * mesh @ (k + G).T)
partner_vector = (waves.T @ partner(mesh) / len(mesh)).T.reshape(-1)
assert abs(np.linalg.norm(partner_vector) - 1) < 1e-9      # same k, no loss
partner_residual = np.linalg.norm(H @ partner_vector - energy * partner_vector)
assert partner_residual < 1e-8                             # same energy

points = rng.uniform(0, 5, (20, 3))
square = {}
for kz in (0.0, 0.3, 0.5):
    kk, _, _, _, f = state((.15, .20, kz), lambda e: 0)
    before, after = f(points), theta(theta(f))(points)
    square[kz] = np.vdot(before, after) / np.vdot(before, before)
    assert np.allclose(after, square[kz] * before, atol=1e-9)
    assert abs(square[kz] - np.exp(-1j * kk[2] * CELL[2])) < 1e-9

_, _, _, _, single = state((.15, .20, 0),
                           lambda e: 2 * int(np.argmax(pair_splittings(e[:NLOW]))))
self_overlap = abs(overlap(single, theta(single)))
assert abs(self_overlap - 1) < 1e-6

# --- leaving the face along z
k0, G0 = np.array(GENERIC) * RECIP, plane_waves(GENERIC)
zhat = np.array([0, 0, 1.0])


def near(q):
    return np.linalg.eigvalsh(hamiltonian(k0 + q * zhat, G0))


assert np.abs(near(0.03) - near(-0.03)).max() < 1e-9
step = 0.1        # H is a quadratic polynomial in k: central difference is exact
dH = (hamiltonian(k0 + step * zhat, G0) - hamiltonian(k0 - step * zhat, G0)) / (2 * step)
_, vectors = np.linalg.eigh(hamiltonian(k0, G0))
tiny = 1e-7
measured = pair_splittings(near(tiny))[:NLOW // 2] / tiny
slopes = []
for n in range(NLOW // 2):
    pair = vectors[:, 2 * n:2 * n + 2]
    W = pair.conj().T @ dH @ pair
    assert abs(np.trace(W)) < 1e-6
    slopes.append(np.ptp(np.linalg.eigvalsh(W)))
slopes = np.array(slopes)
# tolerance: rounding of eigenvalues divided by the tiny step
assert np.abs(slopes - measured).max() < 1e-3

# --- exchange fields along x, y, z
EXCHANGE = 0.05
exchange_split = [low_max(levels(GENERIC, exchange=EXCHANGE * np.eye(3)[i]))
                  for i in range(3)]
assert max(exchange_split[:2]) < 1e-9 and exchange_split[2] > 1e-3

# --- distortions of the Hf sites keeping one chosen symmetry, or none
SHIFT = 0.05


def distorted(members):
    moved = ATOMS.copy()
    for j in members:
        moved[0, j] += SIGNS[j] * SHIFT
    return moved


cases = {"screw only": (0, 1), "a-glide only": (0, 2),
         "c-glide only": (0, 3), "no symmetry": (0,)}
distortion_split = {name: low_max(levels(GENERIC, atoms=distorted(mem)))
                    for name, mem in cases.items()}
assert distortion_split["screw only"] < 1e-9
assert min(v for n, v in distortion_split.items() if n != "screw only") > 1e-4

# --- size of effects outside the ideal crystal
THICKNESS_NM, TEMPERATURE, FIELD_MV_CM, TESLA = 10.0, 300.0, 1.0, 1.0
q_film = np.pi / (10 * THICKNESS_NM)
film_levels = near(q_film)[:4]
thermal = const.k * TEMPERATURE / const.e
field_cell = FIELD_MV_CM * 1e8 * CELL[2] * 1e-10
zeeman = 2 * const.physical_constants["Bohr magneton in eV/T"][0] * TESLA
frozen = np.mean([pair_splittings(levels(
    GENERIC, atoms=ATOMS + rng.normal(0, SHIFT, ATOMS.shape))[:NLOW]).mean()
    for _ in range(6)])
e_fine = levels(GENERIC, cutoff=90.0)

print("cell a, b, c (angstrom):", *CELL)
for name, seed in zip(("Hf", "O1", "O2"), SEEDS):
    print(f"{name} site (fractions of a, b, c):", *seed)
print("well depth Hf, O (eV):", DEPTH["Hf"], DEPTH["O"])
print("well width Hf, O (angstrom):", WIDTH["Hf"], WIDTH["O"])
print("spin-orbit strength (angstrom^2):", LAM)
print("cutoff (eV):", CUTOFF, " spinor basis size:", len(H))
print("Hf neighbours of O1, O2 within 2.5 angstrom:", *coordination)
print(f"shortest Hf-O1, Hf-O2 (angstrom): {dist[0][0]:.2f} {dist[1][0]:.2f}")
print("generic face point (fractions of 2pi/a,b,c):", *GENERIC)
print("face points tested:", len(face_points))
print(f"largest pair splitting on face (eV): {face_worst:.1e}")
print("lowest 8 levels, generic face point (eV):")
print("  with spin-orbit:", *[f"{e:.5f}" for e in e_soc[:8]])
print("  without:        ", *[f"{e:.5f}" for e in e_free[:8]])
print(f"doublet gap in lowest quartet (eV): {quartet_gaps[0]:.3e}")
print(f"largest such gap, lowest {NLOW} bands (eV): {quartet_gaps.max():.3e}")
print(f"largest pair splitting, lowest {NLOW} bands (eV), at:")
for name, value in contrast_split.items():
    print(f"  {name} {contrast[name]}: {value:.3e}")
for kz, value in square.items():
    print(f"Theta^2 at kz={kz} (2pi/c): {value.real:+.4f} {value.imag:+.4f}i")
print(f"|<psi|Theta psi>| on face: {face_overlap:.1e}")
print(f"|<psi|Theta psi>| at kz=0: {self_overlap:.6f}")
print(f"energy residual of partner (eV): {partner_residual:.1e}")
print("splitting/q, lowest two doublets (eV angstrom):")
print("  from derivative matrix:", *[f"{s:.4f}" for s in slopes[:2]])
print("  from diagonalization:  ", *[f"{s:.4f}" for s in measured[:2]])
print(f"exchange field {EXCHANGE} eV, largest pair splitting (eV):")
print("  along x, y, z:", *[f"{s:.1e}" for s in exchange_split])
print(f"Hf shifts of {SHIFT} angstrom per axis, pair splitting (eV):")
for name, value in distortion_split.items():
    print(f"  {name} kept: {value:.1e}" if name != "no symmetry"
          else f"  {name}: {value:.1e}")
print(f"film thickness (nm): {THICKNESS_NM}, pi/L (1/angstrom): {q_film:.4f}")
print("  lowest 4 levels there (eV):", *[f"{e:.5f}" for e in film_levels])
print(f"  their total spread (eV): {np.ptp(film_levels):.4f}")
print(f"thermal energy at {TEMPERATURE} K (eV): {thermal:.4f}")
print(f"field energy per cell at {FIELD_MV_CM} MV/cm (eV): {field_cell:.4f}")
print(f"spin Zeeman splitting, g=2, {TESLA} T (eV): {zeeman:.2e}")
print(f"random shifts, rms {SHIFT} angstrom per axis, 6 samples:")
print(f"  mean pair splitting, lowest {NLOW} bands (eV): {frozen:.4f}")
print(f"lowest level change, cutoff 60 to 90 eV (eV): {e_fine[0] - e_soc[0]:.4f}")
print(f"lowest quartet gap at 90 eV cutoff (eV): {e_fine[2] - e_fine[1]:.3e}")
print("verified")
```

Output:

```
cell a, b, c (angstrom): 5.2 5.0 5.1
Hf site (fractions of a, b, c): 0.03 0.27 0.25
O1 site (fractions of a, b, c): 0.37 0.07 0.1
O2 site (fractions of a, b, c): 0.27 0.54 0.5
well depth Hf, O (eV): 15.0 30.0
well width Hf, O (angstrom): 0.6 0.5
spin-orbit strength (angstrom^2): 0.1
cutoff (eV): 60.0  spinor basis size: 276
Hf neighbours of O1, O2 within 2.5 angstrom: 3 4
shortest Hf-O1, Hf-O2 (angstrom): 2.04 2.09
generic face point (fractions of 2pi/a,b,c): 0.15 0.2 0.5
face points tested: 13
largest pair splitting on face (eV): 2.6e-13
lowest 8 levels, generic face point (eV):
  with spin-orbit: -4.30070 -4.30070 -4.29879 -4.29879 -1.30369 -1.30369 -1.20195 -1.20195
  without:         -4.29499 -4.29499 -4.29499 -4.29499 -1.23633 -1.23633 -1.23633 -1.23633
doublet gap in lowest quartet (eV): 1.913e-03
largest such gap, lowest 24 bands (eV): 1.371e-01
largest pair splitting, lowest 24 bands (eV), at:
  kz=0 plane (0.15, 0.2, 0): 1.164e-01
  interior (0.15, 0.2, 0.3): 1.252e-01
  kx=pi/a face (0.5, 0.2, 0.3): 1.081e-01
  ky=pi/b face (0.15, 0.5, 0.3): 4.743e-02
Theta^2 at kz=0.0 (2pi/c): +1.0000 +0.0000i
Theta^2 at kz=0.3 (2pi/c): -0.3090 -0.9511i
Theta^2 at kz=0.5 (2pi/c): -1.0000 -0.0000i
|<psi|Theta psi>| on face: 6.9e-17
|<psi|Theta psi>| at kz=0: 1.000000
energy residual of partner (eV): 5.6e-14
splitting/q, lowest two doublets (eV angstrom):
  from derivative matrix: 4.3162 4.3588
  from diagonalization:   4.3162 4.3588
exchange field 0.05 eV, largest pair splitting (eV):
  along x, y, z: 1.1e-13 1.4e-13 8.8e-02
Hf shifts of 0.05 angstrom per axis, pair splitting (eV):
  screw only kept: 1.3e-13
  a-glide only kept: 4.3e-02
  c-glide only kept: 2.7e-02
  no symmetry: 3.2e-02
film thickness (nm): 10.0, pi/L (1/angstrom): 0.0314
  lowest 4 levels there (eV): -4.43159 -4.43124 -4.16251 -4.16083
  their total spread (eV): 0.2708
thermal energy at 300.0 K (eV): 0.0259
field energy per cell at 1.0 MV/cm (eV): 0.0510
spin Zeeman splitting, g=2, 1.0 T (eV): 1.16e-04
random shifts, rms 0.05 angstrom per axis, 6 samples:
  mean pair splitting, lowest 24 bands (eV): 0.0483
lowest level change, cutoff 60 to 90 eV (eV): -0.0828
lowest quartet gap at 90 eV cutoff (eV): 2.708e-03
verified
```
